# One-phonon spin relaxation: detailed balance and numerical errors: a program that tests the result

```python
"""Secular Redfield matrix for one-phonon relaxation of an S=1 centre (Hartree units).
Tests: finite-difference gradients (analytic, h^2, rotation rule, frozen modes), q-mesh
spectral matrix vs real-space supercell and vs isofrequency-surface quadrature, Redfield
vs Lindblad vs non-secular, detailed balance, smearing bias, mesh error, golden rule."""
import itertools
import numpy as np
from numpy.polynomial import chebyshev as cheb
from scipy.constants import physical_constants as pc, m_e

a, k1, k2 = 11.9, 7.2e-3, 2.4e-3
M = 720.0 * pc['atomic mass constant'][0] / m_e
T = 4.0 * pc['kelvin-hartree relationship'][0]
beta = 1 / T
tau = pc['atomic unit of time'][0]
ge = abs(pc['electron g factor'][0])
th, ph = np.radians(30.0), np.radians(20.0)
B = np.array([np.sin(th)*np.cos(ph), np.sin(th)*np.sin(ph), np.cos(th)]) \
    / pc['atomic unit of mag. flux density'][0]
R0 = a*np.array([[0,0,0],[1,0,0],[-1,0,0],[0,1,0],[0,-1,0],[0,0,1],[0,0,-1]], float)
bD = 1e-5*np.array([1.6, 1.6, 0.9, 0.9, 3.2, 2.4]); tD = 6
bg = np.array([0.08, 0.08, 0.10, 0.10, 0.13, 0.11]); tg = 4
I3 = np.eye(3); WCUT = 7e-5
bose = lambda w: 1/np.expm1(beta*w)
gauss = lambda x, s: np.exp(-x**2/(2*s*s))/(s*np.sqrt(2*np.pi))
rel = lambda x, y: np.max(np.abs(x-y))/np.max(np.abs(y))

# ---- spin-Hamiltonian tensors and gradients
def pack(D, g):
    return np.array([D[0,0], D[1,1], D[2,2], D[0,1], D[0,2], D[1,2], *(0.5*g.T@B)])
def tensors(u):
    d = (R0+u)[1:]-(R0+u)[0]; r = np.linalg.norm(d, axis=1); n = d/r[:, None]
    nn = n[:, :, None]*n[:, None, :]
    return (np.einsum('j,jab->ab', bD*(a/r)**tD, nn-I3/3),
            ge*I3+np.einsum('j,jab->ab', bg*(a/r)**tg, nn))
def directional(u, h):
    return (pack(*tensors(h*u))-pack(*tensors(-h*u)))/(2*h)
def grad_fd(h):
    return np.array([directional(v.reshape(7, 3), h) for v in np.eye(21)]).reshape(7, 3, 9)
Gex = np.zeros((7, 3, 9))
for j in range(6):
    n = R0[j+1]/a; nn = np.outer(n, n)
    for al in range(3):
        rot = np.outer(I3[al], n)+np.outer(n, I3[al])-2*n[al]*nn
        Gex[j+1, al] = pack(bD[j]*(rot-tD*n[al]*(nn-I3/3))/a, bg[j]*(rot-tg*n[al]*nn)/a)
Gex[0] = -Gex[1:].sum(0)
asr = lambda X: X-X.mean(0)
G = asr(grad_fd(0.01))
fd_err = rel(G, Gex); fd_ratio = rel(grad_fd(0.04), Gex)/rel(grad_fd(0.02), Gex)
assert fd_err < 2e-5 and abs(fd_ratio-4) < 0.02
D0, g0 = tensors(np.zeros((7, 3)))
Om = np.array([[0, .3, -.5], [-.3, 0, .8], [.5, -.8, 0]])
rot_err = rel(np.einsum('iak,ia->k', G, R0@Om.T), pack(Om@D0-D0@Om, Om@g0-g0@Om))
assert rot_err < 1e-4

# ---- spin levels
s2 = 1/np.sqrt(2)
S = [np.array([[0,s2,0],[s2,0,s2],[0,s2,0]], complex),
     np.array([[0,-1j*s2,0],[1j*s2,0,-1j*s2],[0,1j*s2,0]]), np.diag([1, 0, -1]).astype(complex)]
O = np.array([S[i]@S[i] for i in range(3)]
             + [S[i]@S[j]+S[j]@S[i] for i, j in [(0,1),(0,2),(1,2)]] + S)
E, U = np.linalg.eigh(np.einsum('k,kab->ab', pack(D0, g0), O))
O = np.einsum('ai,kab,bj->kij', U.conj(), O, U)
pairs = [(0, 1), (0, 2), (1, 2)]
w0s = np.array([E[b]-E[c] for c, b in pairs])
sigmas = [1e-6, 2e-6, 3e-6, 4e-6]
assert w0s.max()+7*max(sigmas) < WCUT
Jab = lambda J, p: np.einsum('kl,k,l->', J, O[:, p[1], p[0]], O[:, p[0], p[1]]).real

# ---- phonons
def dyn(q):
    A = 2*np.sin(q*a/2)**2; s = np.sin(q*a)
    D = 2*k2*s[:, :, None]*s[:, None, :]
    for i in range(3):
        j, k = (i+1) % 3, (i+2) % 3
        D[:, i, i] = 2*k1*A[:, i]+2*k2*(2*A[:, i]+A[:, j]+A[:, k]-A[:, i]*(A[:, j]+A[:, k]))
    return D/M
def slope(q, n, e, w):      # radial d(omega)/dq, Hellmann-Feynman with complex step
    return np.einsum('na,nab,nb->n', e, dyn(q+1e-30j*n).imag*1e30, e)/(2*w)
def coupling(q, e, w, Gr):
    P = (np.exp(1j*q@R0.T)@Gr.reshape(7, 27)).reshape(-1, 3, 9)
    return np.einsum('na,nak->nk', e, P)/np.sqrt(2*M*w)[:, None]
def octant(N, cut):
    x = (np.arange(N//2)+0.5)*2*np.pi/(N*a)
    q = np.stack(np.meshgrid(x, x, x, indexing='ij'), -1).reshape(-1, 3)
    lam, V = np.linalg.eigh(dyn(q)); w = np.sqrt(lam)
    iq, nu = np.nonzero(w < cut)
    return q[iq], V[iq, :, nu], w[iq, nu]
def mesh(N, cut=WCUT):      # mirror images of the octant; q -> -q gives the factor 2
    q, e, w = octant(N, cut)
    c = np.vstack([coupling(q*f, e*f, w, G)
                   for f in np.array([[1,1,1],[-1,1,1],[1,-1,1],[1,1,-1]])])
    return np.vstack([c.real, c.imag])*np.sqrt(2/N**3), np.tile(w, 8)
def Jmesh(m, w0, s):        # odd Gaussian kernel
    A, w = m
    return A.T@(A*(gauss(w0-w, s)-gauss(w0+w, s))[:, None])
def surface(w0, Gr, nt=None):  # exact delta function: isofrequency-surface quadrature
    if nt is None:             # finer angular grid as the van Hove point at X comes near
        nt = 32 if w0 < 5.5e-5 else 40
    x, wx = np.polynomial.legendre.leggauss(nt); wx = wx[x > 0]; x = x[x > 0]
    p = (np.arange(2*nt)+0.5)*np.pi/nt; st = np.sqrt(1-x*x)
    n = np.stack([np.outer(st, np.cos(p)), np.outer(st, np.sin(p)),
                  np.outer(x, np.ones(2*nt))], -1).reshape(-1, 3)
    wt = np.repeat(2*wx*np.pi/nt, 2*nt)
    cs = np.sqrt(np.linalg.eigvalsh(dyn(1e-5*n)))/1e-5
    J = np.zeros((9, 9))
    for nu in range(3):
        r = w0/cs[:, nu]
        for it in range(12):
            q = r[:, None]*n; lam, V = np.linalg.eigh(dyn(q))
            w = np.sqrt(lam[:, nu]); e = V[:, :, nu]; v = slope(q, n, e, w)
            if np.max(abs(w/w0-1)) < 1e-12: break
            r = r-(w-w0)/v
        assert np.max(abs(w/w0-1)) < 1e-10
        c = coupling(q, e, w, Gr)
        J += ((c*(wt*r*r/v)[:, None]).T@c.conj()).real
    return J*(a/(2*np.pi))**3

q, e, w = octant(32, 7.3e-5); qn = np.linalg.norm(q, axis=1)   # one star-shaped sheet per branch
assert qn.max() < np.pi/a and slope(q, q/qn[:, None], e, w).min() > 0
m = len(w)//2; phs = R0@q[m]; amp = np.sqrt(2*M*w[m])          # frozen-mode derivative
frozen = (directional(np.outer(np.cos(phs), e[m]), .01)
          + 1j*directional(np.outer(np.sin(phs), e[m]), .01))/amp
fro_err = rel(frozen, coupling(q[m:m+1], e[m:m+1], w[m:m+1], G)[0]); assert fro_err < 1e-4
# antiperiodic 4x4x4 supercell in real space = shifted 4^3 mesh
idx = lambda v: 3*(16*v[0]+4*v[1]+v[2])
Phi = np.zeros((192, 192))
for site in itertools.product(range(4), repeat=3):
    for d in itertools.product((-1, 0, 1), repeat=3):
        d = np.array(d); l2 = d@d
        if l2 in (1, 2):
            blk = (k1 if l2 == 1 else k2)*np.outer(d, d)/l2; t = np.array(site)+d
            i, j = idx(site), idx(t % 4)
            Phi[i:i+3, i:i+3] += blk
            Phi[i:i+3, j:j+3] -= blk*(-1)**int(np.sum(t != t % 4))
lam, V = np.linalg.eigh(Phi/M); ws = np.sqrt(lam)
rows = np.concatenate([idx(np.rint(r/a).astype(int)+1)+np.arange(3) for r in R0])
cs_ = (V[rows].T@G.reshape(21, 9))/np.sqrt(2*M*ws)[:, None]
sup_err = rel(Jmesh(mesh(4, 1.0), 1e-4, 2e-5), Jmesh((cs_, ws), 1e-4, 2e-5)); assert sup_err < 1e-10

# ---- exact J, its angular convergence, Chebyshev table J/w^3 and Gaussian convolution
Jex = [surface(x, G) for x in w0s]
Jfine = surface(w0s[1], G, 40)
ang = [rel(surface(w0s[1], G, 12), Jfine), rel(surface(w0s[1], G, 20), Jfine), rel(Jex[1], Jfine)]
assert ang[0] > ang[1] > ang[2] and ang[2] < 1e-7
nodes = np.cos((np.arange(14)+0.5)*np.pi/14); wn = WCUT*np.sqrt((nodes+1)/2)
coef = cheb.chebfit(nodes, np.array([(surface(x, G)/x**3).ravel() for x in wn]), 13)
pfit = lambda x: cheb.chebval(2*(np.atleast_1d(x)/WCUT)**2-1, coef).reshape(9, 9, -1)
Jfit = lambda x: pfit(x)*np.atleast_1d(x)**3
fit_err = max(rel(Jfit(x)[..., 0], J) for x, J in zip(w0s, Jex)); assert fit_err < 1e-5
xs = np.linspace(-7, 7, 281)
Jconv = lambda x, s: Jfit(x+s*xs)@gauss(xs, 1.0)*(xs[1]-xs[0])

# ---- Redfield tensor
wab = E[:, None]-E[None, :]
def redfield(Js, secular=True):
    Gam = np.zeros((3, 3, 9, 9))            # Gam[c,a] = Gamma(E_c-E_a), Gamma(0)=0
    for (lo, hi), x, J in zip(pairs, w0s, Js):
        Gam[hi, lo] = 2*np.pi*J*(bose(x)+1); Gam[lo, hi] = 2*np.pi*J*bose(x)
    R = 0.5*(np.einsum('cakl,kdb,lac->abcd', Gam, O, O)+np.einsum('dbkl,kdb,lac->abcd', Gam, O, O)
             - np.einsum('crkl,kar,lrc,bd->abcd', Gam, O, O, I3)
             - np.einsum('drkl,kdr,lrb,ac->abcd', Gam, O, O, I3))
    if secular:
        R = R*(abs(wab[:, :, None, None]-wab[None, None]) < 1e-12)
    return R, Gam
pop = lambda R: np.einsum('aacc->ac', R).real
rates = lambda W: np.sort(-np.linalg.eigvals(W).real)[1:]
def steady(W):
    v = np.linalg.svd(W)[2][-1]; return v/v.sum()
R, Gam = redfield(Jex); W = pop(R)
L = np.zeros((9, 9), complex)               # Lindblad form, one jump frequency at a time
for c, b in itertools.permutations(range(3), 2):
    P = np.zeros((3, 3)); P[b, c] = 1
    for k, l in itertools.product(range(9), repeat=2):
        Ak, Al = O[k]*P, O[l]*P; K = Ak.conj().T@Al
        L += Gam[c, b, k, l]*(np.kron(Al, Ak.conj())-.5*np.kron(K, I3)-.5*np.kron(I3, K.T))
assert rel(R.reshape(9, 9), L) < 1e-12 and np.max(abs(W.sum(0))) < 1e-12*abs(W).max()
gibbs = np.exp(-beta*(E-E[0])); gibbs /= gibbs.sum()
assert rel(steady(W), gibbs) < 1e-10
Rfull = redfield(Jex, False)[0].reshape(9, 9)
full = np.linalg.eigvals(Rfull-1j*np.diag(wab.ravel()))
full = np.sort(-full[abs(full.imag) < 1e-6].real)[1:]
gap = min(w0s.min(), abs(w0s[0]-w0s[2]))
sec_shift = np.max(abs(full-rates(W))); sec_bound = np.linalg.norm(Rfull, 2)**2/gap
assert sec_shift < sec_bound < 0.05*rates(W)[0]     # second order in R/gap, and small
# golden rule against exact decay of |2,vac> into |0,one phonon>, coupling scaled up
dw = 2e-5/800; wm = w0s[1]+(np.arange(800)-399.5)*dw; Jm = Jfit(wm); Wt = 1e-7
H = np.diag(np.r_[0.0, wm-w0s[1]])
H[0, 1:] = H[1:, 0] = np.sqrt([Jab(Jm[..., i], pairs[1])*dw*Wt/(2*np.pi*Jab(Jex[1], pairs[1]))
                               for i in range(800)])
ev, V = np.linalg.eigh(H); surv = lambda t: abs(np.sum(V[0]**2*np.exp(-1j*ev*t)))**2
ww = np.log(surv(1/Wt)/surv(3/Wt))/2; assert abs(ww-1) < 0.02

f = lambda v, s='.4e': ' '.join(format(x, s) for x in v)
cL, cT = a*np.sqrt((k1+2*k2)/M), a*np.sqrt(k2/M)
print(f"a={a} bohr, M={M:.5e} me, k1={k1}, k2={k2} Eh/bohr^2")
print(f"T(4 K)={T:.5e} Eh, |B|(1 T)={np.linalg.norm(B):.5e} au, theta=30, phi=20 deg")
print("b_D (+x -x +y -y +z -z) [Eh]:", f(bD, '.1e'), "; t_D =", tD)
print("b_g:", f(bg, '.2f'), "; t_g =", tg)
print("D diag [Eh]:", f(np.diag(D0)), "; g diag:", f(np.diag(g0), '.4f'))
print(f"c_L[100]={cL:.4e}, c_T[100]={cT:.4e} au; TA at X={2*cT/a:.4e} Eh")
print(f"au of time={tau:.5e} s; 1 Eh={pc['hartree-inverse meter relationship'][0]/100:.1f} cm^-1")
print(f"max|G|={abs(G).max():.4e} Eh/bohr; FD rel err(h=0.01)={fd_err:.2e}; ratio 2h/h={fd_ratio:.3f}")
print(f"rel err: rotation {rot_err:.1e}, frozen mode {fro_err:.1e}, supercell {sup_err:.1e}")
print("angular err n_theta=12,20,32 vs 40:", f(ang, '.1e'), f"; Chebyshev err {fit_err:.1e}")
print("levels E [Eh]:", f(E, '.5e'))
print("omega 01 02 12 [Eh]:", f(w0s, '.5e'))
print("beta*omega:", f(beta*w0s, '.4f'), "; n:", f(bose(w0s), '.4f'))
print("exact J_ab [Eh]:", f([Jab(J, p) for J, p in zip(Jex, pairs)]))
print("W down [1/au]:", f([W[p] for p in pairs]))
print("W up   [1/au]:", f([W[p[::-1]] for p in pairs]))
print("1/T1 slow, fast [1/au]:", f(rates(W), '.5e'))
print("T1 slow, fast [s]:", f(tau/rates(W)))
r2 = np.array([-R[c, b, c, b].real for c, b in pairs])
print("1/T2 01 02 12 [1/au]:", f(r2), "; T2 [s]:", f(tau/r2, '.3e'))
print(f"non-secular shift (Lamb-shift terms omitted)={sec_shift:.1e}, bound |R|^2/gap={sec_bound:.1e} 1/au; gap={gap:.3e} Eh")
print(f"exact decay rate / (2 pi J) = {ww:.4f}")

# ---- convergence with N and sigma
Jc = {s: [Jconv(x, s) for x in w0s] for s in sigmas}
print("slow 1/T1 [1e-9/au] | max rel J_ab err vs N=inf; sigma=1,2,3,4e-6 Eh")
for N in (16, 32, 64, 128):
    ms = mesh(N); Jn = {s: [Jmesh(ms, x, s) for x in w0s] for s in sigmas}; errs = []; row = []
    for s in sigmas:
        Wn = pop(redfield(Jn[s])[0]); row.append(rates(Wn)[0]*1e9)
        errs.append(max(abs(Jab(x, p)/Jab(y, p)-1) for x, y, p in zip(Jn[s], Jc[s], pairs)))
        assert np.max(abs(Wn@gibbs)) < 1e-12*abs(Wn).max()       # balance for any N, sigma
        xx = s*N*a/cL
        if xx > 2.5: assert errs[-1] < np.exp(-xx*xx/2)+1e-5
    if N == 16: assert errs[0] > 0.1
    print(f"N={N:3d}:", f(row, '.4f'), "|", f(errs, '.1e'))
print("N=inf:", f([rates(pop(redfield(Jc[s])[0]))[0]*1e9 for s in sigmas], '.4f'))
print("x=sigma N a/c_L at N=128:", f([s*128*a/cL for s in sigmas], '.2f'))
sa, sb = sigmas[2:]
rich = lambda x, y: (sb*sb*x-sa*sa*y)/(sb*sb-sa*sa)
bias = np.array([Jab(x, p)/Jab(y, p)-1 for x, y, p in zip(Jn[sa], Jex, pairs)])
h = 5e-7; Jv = lambda x, p: Jab(Jfit(x)[..., 0], p)
pred = np.array([sa*sa/2*(Jv(x+h, p)-2*Jv(x, p)+Jv(x-h, p))/h**2/Jv(x, p) for x, p in zip(w0s, pairs)])
assert np.max(abs(bias/pred-1)) < 0.03
print("bias at sigma=3e-6:", f(bias, '.5f'), "; s^2J''/2J:", f(pred, '.5f'))
print("3 sigma^2/omega^2:", f(3*sa*sa/w0s**2, '.5f'))
Wr = pop(redfield([rich(x, y) for x, y in zip(Jn[sa], Jn[sb])])[0])
assert all(Wr[p] > 0 for p in pairs) and np.max(abs(rates(Wr)/rates(W)-1)) < 2e-3
print("Richardson 1/T1 [1/au]:", f(rates(Wr), '.5e'), "; rel err:", f(rates(Wr)/rates(W)-1, '.1e'))

# ---- naive smearing breaks detailed balance (N=128 mesh)
A, w = ms; nm = bose(w); dev = {}; Wna = np.zeros((3, 3))
for s in (sa, sb):
    dev[s] = []
    for p, x in zip(pairs, w0s):
        v2 = abs(A@O[:, p[0], p[1]])**2
        F = lambda y: 2*np.pi*np.sum(v2*((nm+1)*gauss(y-w, s)+nm*gauss(y+w, s)))
        assert abs(F(-x)/(np.exp(-beta*x+(beta*s)**2/2)*F(x-beta*s*s))-1) < 1e-10
        dev[s].append(np.log(F(x)/F(-x))-beta*x); Wna[p] = F(x); Wna[p[::-1]] = F(-x)
lead = np.array([beta*(Jv(x+h, p)-Jv(x-h, p))/(2*h*Jv(x, p))-beta**2*(bose(x)+.5)
                 for x, p in zip(w0s, pairs)])
extr = rich(np.array(dev[sa])/sa**2, np.array(dev[sb])/sb**2)
assert np.max(abs(extr/lead-1)) < 0.05
print("naive ln ratio - beta w, s=3e-6:", f(dev[sa], '.4f'), "; 4e-6:", f(dev[sb], '.4f'))
print("leading coeff [Eh^-2]:", f(lead), "; extrapolated:", f(extr, '.3e'))
Wna -= np.diag(Wna.sum(0))
print("populations Gibbs:", f(gibbs, '.5f'), "; naive s=4e-6:", f(steady(Wna), '.5f'))
dO = (O[:, 0, 0]-O[:, 2, 2]).real          # fake pure dephasing of coherence 02
fake = np.pi*T*np.sum((A@dO)**2*2*w/sb**2*gauss(w, sb))
fake_th = np.pi*T*3*sb*sb*dO@pfit(0.0)[..., 0]@dO
assert abs(fake/fake_th-1) < 0.03
print(f"fake dephasing 02, s=4e-6: mesh {fake:.4e}, formula {fake_th:.4e} 1/au")

# ---- translation sum rule with 1% noise
Gn = G+0.01*abs(G).max()*np.random.default_rng(1).normal(size=G.shape)
expo = lambda X: np.log2(Jab(surface(2e-8, X, 12), pairs[1])/Jab(surface(1e-8, X, 12), pairs[1]))
en, ef = expo(Gn), expo(asr(Gn)); assert abs(en-1) < 0.01 and abs(ef-3) < 0.01
print(f"low-omega exponent of J: noisy {en:.4f}, sum rule restored {ef:.4f}")
for x in (5e-7, w0s[1]):
    ref = Jab(surface(x, G, 20), pairs[1])
    print(f"J_02/J_clean at w={x:.3e} Eh: noisy {Jab(surface(x, Gn, 20), pairs[1])/ref:.4f},"
          f" restored {Jab(surface(x, asr(Gn), 20), pairs[1])/ref:.4f}")
print(f"w=5e-7 Eh = {5e-7*pc['hartree-hertz relationship'][0]/1e9:.2f} GHz:"
      f" N for x=4, sigma=w/5: {4*cL/(a*1e-7):.0f}")
print("ALL CHECKS PASSED")
```

Running it gives:

```
a=11.9 bohr, M=1.31248e+06 me, k1=0.0072, k2=0.0024 Eh/bohr^2
T(4 K)=1.26672e-05 Eh, |B|(1 T)=4.25438e-06 au, theta=30, phi=20 deg
b_D (+x -x +y -y +z -z) [Eh]: 1.6e-05 1.6e-05 9.0e-06 9.0e-06 3.2e-05 2.4e-05 ; t_D = 6
b_g: 0.08 0.08 0.10 0.10 0.13 0.11 ; t_g = 4
D diag [Eh]: -3.3333e-06 -1.7333e-05 2.0667e-05 ; g diag: 2.1623 2.2023 2.2423
c_L[100]=1.1379e-03, c_T[100]=5.0887e-04 au; TA at X=8.5524e-05 Eh
au of time=2.41888e-17 s; 1 Eh=219474.6 cm^-1
max|G|=1.0756e-05 Eh/bohr; FD rel err(h=0.01)=6.59e-06; ratio 2h/h=4.000
rel err: rotation 2.8e-06, frozen mode 6.0e-06, supercell 2.0e-16
angular err n_theta=12,20,32 vs 40: 2.6e-04 2.1e-07 8.9e-12 ; Chebyshev err 3.1e-11
levels E [Eh]: -2.08185e-05 2.24513e-06 1.85733e-05
omega 01 02 12 [Eh]: 2.30636e-05 3.93918e-05 1.63282e-05
beta*omega: 1.8207 3.1097 1.2890 ; n: 0.1932 0.0467 0.3803
exact J_ab [Eh]: 7.5254e-12 3.3740e-11 1.6256e-12
W down [1/au]: 5.6418e-11 2.2189e-10 1.4099e-11
W up   [1/au]: 9.1346e-12 9.8993e-12 3.8848e-12
1/T1 slow, fast [1/au]: 6.96069e-11 2.45722e-10
T1 slow, fast [s]: 3.4751e-07 9.8440e-08
1/T2 01 02 12 [1/au]: 3.9668e-11 1.2751e-10 1.4815e-10 ; T2 [s]: 6.098e-07 1.897e-07 1.633e-07
non-secular shift (Lamb-shift terms omitted)=1.7e-18, bound |R|^2/gap=1.8e-14 1/au; gap=6.735e-06 Eh
exact decay rate / (2 pi J) = 1.0007
slow 1/T1 [1e-9/au] | max rel J_ab err vs N=inf; sigma=1,2,3,4e-6 Eh
N= 16: 0.0023 0.0147 0.0353 0.0573 | 1.0e+00 1.2e+00 1.0e+00 6.4e-01
N= 32: 0.0933 0.0807 0.0745 0.0752 | 5.9e-01 1.9e-01 1.6e-02 3.0e-02
N= 64: 0.0718 0.0710 0.0732 0.0762 | 1.4e-01 2.4e-02 5.9e-03 5.4e-04
N=128: 0.0701 0.0713 0.0733 0.0762 | 5.4e-03 7.4e-04 1.5e-05 4.7e-08
N=inf: 0.0700 0.0713 0.0733 0.0762
x=sigma N a/c_L at N=128: 1.34 2.68 4.02 5.35
bias at sigma=3e-6: 0.05036 0.01701 0.10202 ; s^2J''/2J: 0.05038 0.01702 0.10195
3 sigma^2/omega^2: 0.05076 0.01740 0.10127
Richardson 1/T1 [1/au]: 6.96088e-11 2.45725e-10 ; rel err: 2.8e-05 1.1e-05
naive ln ratio - beta w, s=3e-6: 0.0524 0.0230 0.0786 ; 4e-6: 0.0919 0.0408 0.1361
leading coeff [Eh^-2]: 5.9289e+09 2.5715e+09 9.0501e+09 ; extrapolated: 5.924e+09 2.571e+09 9.031e+09
populations Gibbs: 0.82883 0.13419 0.03698 ; naive s=4e-6: 0.83909 0.12535 0.03556
fake dephasing 02, s=4e-6: mesh 1.1962e-11, formula 1.1931e-11 1/au
low-omega exponent of J: noisy 1.0000, sum rule restored 3.0000
J_02/J_clean at w=5.000e-07 Eh: noisy 876.5004, restored 0.9901
J_02/J_clean at w=3.939e-05 Eh: noisy 1.1490, restored 0.9912
w=5e-7 Eh = 3.29 GHz: N for x=4, sigma=w/5: 3825
ALL CHECKS PASSED
```
